# How does self-similarity turn v = Mγκ into parabolic grain growth?

**Question.** I am modelling a memory stack that contains a fully dense yttria-doped ceria layer with columnar grains. My notes write $v=M\gamma\kappa$ for the boundaries, say "the structure is statistically self-similar", and jump to

$$\langle R\rangle^2-\langle R_0\rangle^2=2\alpha M\gamma t .$$

I can't fill the gap. Curvature differs from place to place, some grains grow while others shrink, and the small ones vanish. Why may one write a law for $\langle R\rangle$ at all, and what is $\alpha$? What happens if the velocity isn't proportional to curvature? And how long would it take to go from a mean radius of 20 nm to 60 nm?

---

**Answer.** Don't start from the radii. Follow the total boundary area first: its rate of change has a simple formula, whatever the individual grains do. Self-similarity then converts area into mean radius, and $\alpha$ comes out as a mean square curvature in scaled units.

## Premises and conventions

1. The material is fully dense and single-phase, and grains fill the space. There are no pores or particles, and no new grains form.
2. All boundaries have the same energy per area $\gamma$ and the same mobility $M$, both constant in time. Here $M$ is the mobility of the boundary in the doped material.
3. Choose a unit normal on each boundary. The velocity $v$ is counted positive along it. The curvature is $\kappa=1/\rho_1+1/\rho_2$, where a principal radius $\rho_i$ is positive if its centre of curvature lies on the side the normal points to. Then $v=M\gamma\kappa$ means motion towards the centre of curvature. Reversing the normal changes the sign of both $v$ and $\kappa$, so the product $\kappa v$ doesn't depend on the choice.
4. Three boundaries meet along each triple line, and their tensions balance there. With equal $\gamma$ the angles are 120°.
5. When a face or a grain disappears, its area has already shrunk to zero, so the total boundary area is continuous in time.
6. The structure is statistically self-similar: at a later time its statistics are those of the earlier structure magnified by some factor $\lambda$.

In a bulk polycrystal, $R$ is the radius of the sphere with the grain's volume. In a columnar layer the boundaries stand perpendicular to both faces of the layer, one principal curvature is zero, and $R$ is the radius of the circle with the grain's area in the plane. Magnification then acts on in-plane lengths. The average $\langle R\rangle$ is taken over grains, each counted once.

## Step 1: the rate at which boundary area disappears

Take a small boundary patch with principal radii $\rho_1,\rho_2$. Its area is $\rho_1\rho_2\,d\varphi_1 d\varphi_2$. In a time $dt$ it moves by $v\,dt$ towards the centres, which shortens both radii by that amount:

$$\frac{(\rho_1-v\,dt)(\rho_2-v\,dt)}{\rho_1\rho_2}=1-\left(\frac1{\rho_1}+\frac1{\rho_2}\right)v\,dt+O(dt^2)=1-\kappa v\,dt+O(dt^2).$$

With the sign convention above, this also covers saddle-shaped patches, and flat directions follow as the limit of an infinite radius. If $v$ varies over the patch, the patch tilts, but tilting changes its area at order $dt^2$.

There is a second contribution, from the edges. Let a triple line move with velocity $\mathbf V$, and let $\boldsymbol\mu_i$ be the unit vector that lies in boundary $i$, is perpendicular to the line, and points out of the boundary across the line. Per unit length of line, boundary $i$ gains area at the rate $\mathbf V\cdot\boldsymbol\mu_i$. The three vectors lie in a plane at 120° to one another, so

$$\mathbf V\cdot(\boldsymbol\mu_1+\boldsymbol\mu_2+\boldsymbol\mu_3)=0 .$$

The edge terms cancel for any $\mathbf V$. At the faces of a columnar layer, $\boldsymbol\mu$ is perpendicular to the face while the edge moves within it, so that term is zero too.

Let $S$ be the boundary area per unit volume, and let $\langle\cdot\rangle_S$ denote an average over boundary area. Summing over all patches gives

$$\boxed{\;\frac{dS}{dt}=-\langle\kappa v\rangle_S\,S\;}$$

and, for $v=M\gamma\kappa$,

$$\frac{dS}{dt}=-M\gamma\,\langle\kappa^2\rangle_S\,S .$$

Self-similarity hasn't been used yet. Your worry about curvature differing from place to place is dealt with by the average.

## Step 2: self-similarity closes the equation

Magnify a structure by $\lambda$. Then $\langle R\rangle$ becomes $\lambda\langle R\rangle$, area per volume becomes $S/\lambda$, and each curvature becomes $\kappa/\lambda$. (In a columnar layer, $S$ equals boundary length per layer area, which also scales as $1/\lambda$.) The two products

$$s=S\,\langle R\rangle,\qquad \alpha=\langle\kappa^2\rangle_S\,\langle R\rangle^2$$

are therefore unchanged by magnification. By premise 6 they are constant in time. Insert $S=s/\langle R\rangle$ and $\langle\kappa^2\rangle_S=\alpha/\langle R\rangle^2$ into the area equation:

$$-\frac{s}{\langle R\rangle^2}\frac{d\langle R\rangle}{dt}=-M\gamma\,\frac{\alpha}{\langle R\rangle^2}\,\frac{s}{\langle R\rangle}.$$

The factor $s$ cancels, leaving

$$\boxed{\;\frac{d\langle R\rangle}{dt}=\frac{\alpha M\gamma}{\langle R\rangle}\;}$$

Multiply by $2\langle R\rangle$ and integrate from $0$ to $t$:

$$\boxed{\;\langle R\rangle^2-\langle R_0\rangle^2=2\alpha M\gamma t\;}$$

So $\alpha$ is a dimensionless property of the scaled structure. It is the mean of a square, hence positive unless $\kappa=0$ everywhere on the boundaries. With $\alpha>0$ the mean radius grows.

Two consequences are useful when you compare with data:

- **Another measure of size.** A length $L=c\langle R\rangle$, with $c$ fixed by the self-similar structure, obeys $L^2-L_0^2=2c^2\alpha M\gamma t$. The law stays parabolic, but the coefficient changes by $c^2$.
- **Slope in a log-log plot.** From the parabolic law,

$$\frac{d\ln\langle R\rangle}{d\ln t}=\frac12\left(1-\frac{\langle R_0\rangle^2}{\langle R\rangle^2}\right).$$

The slope is below $1/2$ at finite $t$ if $\langle R_0\rangle>0$. Plot $\langle R\rangle^2$ against $t$ instead, and the initial size becomes an intercept.

## Where the vanishing grains went

It is tempting to average the growth rates $\dot R$ of the individual grains and call the result $d\langle R\rangle/dt$. That gives the wrong sign.

Let $N$ be the number of grains in a fixed region. A grain leaves the sum $\sum R=N\langle R\rangle$ with $R=0$, so its departure causes no jump, and

$$\frac{d}{dt}\big(N\langle R\rangle\big)=N\langle\dot R\rangle
\quad\Rightarrow\quad
\langle\dot R\rangle=\frac{d\langle R\rangle}{dt}+\frac{\langle R\rangle}{N}\frac{dN}{dt}.$$

Space filling and self-similarity give $N\propto\langle R\rangle^{-D}$, with $D=3$ in bulk and $D=2$ for columnar grains. Hence

$$\langle\dot R\rangle=-(D-1)\,\frac{d\langle R\rangle}{dt}.$$

The radii of the grains present at any moment shrink on average, while the mean radius grows because small grains drop out of the count. The area argument contains both effects.

## A value of α for columnar grains

Self-similarity shows that $\alpha$ is constant but doesn't give its value. For columnar grains, an extra premise together with a choice of self-similar distribution supplies it.

**Growth rate of one grain.** Consider a grain with $n$ sides. For this grain, count $\kappa$ positive if the centre of curvature lies on the grain's side of the boundary. Such a boundary moves inwards, so the in-plane area $\pi R^2$ changes at the rate $-M\gamma\oint\kappa\,dl$. On a circuit around the grain the tangent turns by $2\pi$. Each 120° corner accounts for $\pi/3$ of this, and the curved sides for the rest:

$$\oint\kappa\,dl=2\pi-\frac{n\pi}{3}
\quad\Rightarrow\quad
2\pi R\dot R=\frac{\pi}{3}M\gamma(n-6).$$

This is the von Neumann–Mullins law.

**Extra premise.** Let the mean number of sides of grains with radius $R$ be $n=3+3u$, where $u=R/\langle R\rangle$. Its average over all grains is 6, so the total area is conserved. The mean growth rate at given $R$ becomes

$$\dot R=\frac{M\gamma}{2}\left(\frac1{\langle R\rangle}-\frac1R\right).$$

**Self-similar distribution.** Let $P(u)$ be the distribution of scaled radii. The number of grains per layer area and per radius interval is $f=C\langle R\rangle^{-3}P(u)$, with $C$ constant, since the number per area varies as $\langle R\rangle^{-2}$. Grains are conserved at $R>0$, so $\partial f/\partial t+\partial(f\dot R)/\partial R=0$. Try $d\langle R\rangle/dt=c\,M\gamma/(2\langle R\rangle)$. The common factors cancel and

$$c\,(3P+uP')=\frac{d}{du}\left[P\left(1-\frac1u\right)\right].$$

Choose $c=1/4$. Then $1-1/u-u/4=-(2-u)^2/(4u)$, and solving for $P'/P$ gives

$$\frac{P'}{P}=\frac{4-3u^2}{u(2-u)^2}=\frac1u+\frac4{2-u}-\frac4{(2-u)^2}.$$

Integration and normalisation yield

$$P(u)=\frac{8e^2\,u}{(2-u)^4}\,\exp\left(-\frac{4}{2-u}\right),\qquad 0<u<2,$$

and $P=0$ for $u\ge2$. This distribution has $\langle u\rangle=1$, as the definition of $u$ demands. It also has $\langle1/u\rangle=5/4$, so

$$\langle\dot R\rangle=\frac{M\gamma}{2\langle R\rangle}\left(1-\frac54\right)=-\frac{M\gamma}{8\langle R\rangle}=-\frac{d\langle R\rangle}{dt},$$

in agreement with the counting argument for $D=2$. Comparing with the boxed rate law gives $\alpha=1/8$. This value belongs to the premise $n=3+3u$ together with this distribution. The parabolic law itself needs neither.

## If the velocity isn't proportional to curvature

Keep premises 1 and 3–6, and the uniform, constant $\gamma$. Replace $v=M\gamma\kappa$ by a weaker statement: when the network is magnified by $\lambda$, the velocity at corresponding points is multiplied by $\lambda^{-\beta}$. In other words, $v$ is homogeneous of degree $-\beta$ in length, with coefficients that don't change in time.

The general area equation still holds, because its derivation used no velocity law. The product $\kappa v$ now scales as $\lambda^{-(\beta+1)}$, so

$$a=\langle\kappa v\rangle_S\,\langle R\rangle^{\beta+1}$$

is constant. With $S=s/\langle R\rangle$ as before,

$$\frac{d\langle R\rangle}{dt}=\frac{a}{\langle R\rangle^{\beta}},
\qquad
\boxed{\;\langle R\rangle^{\beta+1}-\langle R_0\rangle^{\beta+1}=(\beta+1)\,a\,t\;}$$

for $\beta>-1$. Growth requires $a>0$, meaning that the motion reduces boundary area. For $\beta=1$ and $a=\alpha M\gamma$, the parabolic law returns.

Two different velocity laws have $\beta=2$ and give $\langle R\rangle^3$ linear in time:

- $v=B\kappa|\kappa|$ with constant $B$, for which $a=B\langle|\kappa|^3\rangle_S\langle R\rangle^3$;
- $v=M\gamma\kappa$ with a mobility that falls as $M=q/\langle R\rangle$ with constant $q$, for which $a=q\gamma\alpha$.

A cubic law therefore identifies $\beta$, but it can't tell you which of these two laws is at work.

## Numbers for your ceria layer

Take the columnar layer as a model system with $\alpha=1/8$ and the distribution $P(u)$ at the start. I assume a boundary energy $\gamma=$ 1 J/m² and, at the annealing temperature, an assumed mobility $M=$ 4 × 10⁻¹⁸ m⁴/(J s). The results below are those of this model.

The product is $M\gamma=$ 4.00 nm²/s, so $\langle R\rangle^2$ increases at $2\alpha M\gamma=$ 1.00 nm²/s. Going from 20 nm to 60 nm takes

$$t=\frac{\langle R\rangle^2-\langle R_0\rangle^2}{2\alpha M\gamma},$$

which is **3200 s, or 53.3 min**. The layer thickness doesn't enter.

Over this time, the growth rate of the mean radius falls from 0.0250 nm/s to 0.00833 nm/s. The number of grains per area drops to a fraction 0.111 of its initial value, and the log-log slope at the end is 0.444. Annealing for twice as long gives a mean radius of 82.5 nm.

If the same layer followed a $\beta=2$ law with the same initial growth rate, reaching 60 nm would take 6930 s, longer by a factor of 2.17.